# Grain-size averages, boundary area and effective diffusivity in Harrison regime A: a numerical check

```python
# Result under test: for similar grains with lognormal diameters d,
# boundary area per volume is S_V = K/d32, d32 = <d^3>/<d^2>; using the
# number average d10 = <d> instead multiplies S_V by exp(2 sigma^2).
# sigma: standard deviation of ln d (by number); K: shape factor A d/(2V).
# D_l, D_gb: lattice and boundary diffusivities; delta: boundary width.
# Isotropic thin boundaries: D_eff = D_l + (2/3) S_V delta D_gb. This is
# reached by a network of equal cubes; in general it is an upper bound,
# used below as an estimate.
import itertools
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.sparse.linalg import LinearOperator, cg
from scipy.spatial import ConvexHull
from scipy.stats import lognorm, norm

rng = np.random.default_rng(7)


def moment(k, sigma, low=None, high=None):
    """Integral of x^k over the number density, x = d/median."""
    a = -12 * sigma if low is None else np.log(low)
    b = 12 * sigma + 3 * sigma**2 if high is None else np.log(high)
    density = lognorm(s=sigma)
    return quad(lambda y: density.pdf(np.exp(y)) * np.exp((k + 1) * y),
                a, b, limit=200, epsabs=1e-12, epsrel=1e-10)[0]


def area_factor(sigma, low=None, high=None):
    """d32/d10 by quadrature, optionally for a truncated distribution."""
    m = [moment(k, sigma, low, high) for k in range(4)]
    return (m[3] / m[2]) / (m[1] / m[0])


# Moments and area factor: quadrature against closed forms
sigmas = [0.2, 0.3, 0.4, 0.5, 0.6]
factors = [area_factor(s) for s in sigmas]
for s, factor in zip(sigmas, factors):
    for k in range(4):
        assert abs(moment(k, s) / np.exp(k**2 * s**2 / 2) - 1) < 1e-7
    assert abs(factor / np.exp(2 * s**2) - 1) < 1e-7

# Space-filling packing of cubes with edges 2 and 1: count real boundaries
labels = np.zeros((4, 4, 4), dtype=int)
for i, j, k in itertools.product(range(4), repeat=3):
    a, b, c = i // 2, j // 2, k // 2
    big = (a + b + c) % 2 == 0
    labels[i, j, k] = -(1 + a + 2 * b + 4 * c) if big else i + 4*j + 16*k
faces = sum(np.count_nonzero(labels != np.roll(labels, -1, ax))
            for ax in range(3))
packing_area = faces / labels.size
edges = np.cbrt(np.unique(labels, return_counts=True)[1])
packing_d32 = np.sum(edges**3) / np.sum(edges**2)
packing_from_d32 = 3 / packing_d32
packing_from_mean = 3 / np.mean(edges)
assert abs(packing_area - packing_from_d32) < 1e-12
assert packing_from_mean > 1.1 * packing_area

# Shape factor of the truncated octahedron from its vertices
vertices = np.array([[p[0], s1 * p[1], s2 * p[2]]
                     for p in itertools.permutations((0, 1, 2))
                     for s1 in (1, -1) for s2 in (1, -1)], dtype=float)
vertices = np.unique(np.vstack([vertices, -vertices]), axis=0)
hull = ConvexHull(vertices)
shape_K = hull.area * np.cbrt(6 * hull.volume / np.pi) / (2 * hull.volume)
edge = np.sqrt(2.0)
assert len(vertices) == 24
assert abs(hull.volume / (8 * np.sqrt(2) * edge**3) - 1) < 1e-10
assert abs(hull.area / ((6 + 12 * np.sqrt(3)) * edge**2) - 1) < 1e-10


# Orientation factor: solve diffusion in a periodic cubic wall network
def network_diffusivity(n, wall_D):
    """Finite volumes, one-cell-thick walls, interior diffusivity 1."""
    D = np.ones((n, n, n))
    D[0, :, :] = D[:, 0, :] = D[:, :, 0] = wall_D
    g = [2 * D * np.roll(D, -1, ax) / (D + np.roll(D, -1, ax))
         for ax in range(3)]

    def apply(vector):
        u = vector.reshape(D.shape)
        out = np.zeros_like(u)
        for ax in range(3):
            flux = g[ax] * (np.roll(u, -1, ax) - u)
            out += np.roll(flux, 1, ax) - flux
        return out.ravel()

    operator = LinearOperator((n**3, n**3), matvec=apply, dtype=float)
    source = (g[0] - np.roll(g[0], 1, 0)).ravel()
    solution, info = cg(operator, source)
    assert info == 0
    u = solution.reshape(D.shape)
    energy = 0.0
    for ax in range(3):
        gradient = np.roll(u, -1, ax) - u + (1.0 if ax == 0 else 0.0)
        energy += np.sum(g[ax] * gradient**2)
    return energy / n**3


cells, wall_D = 24, 96.0
network_D = network_diffusivity(cells, wall_D)
thin_wall_D = 1 + (2 / 3) * (3 / cells) * wall_D
wall_fraction = 1 - (1 - 1 / cells)**3
hart_network_D = 1 - wall_fraction + wall_fraction * wall_D
# 3 percent allows for the finite wall thickness of 1/24 of the cell and
# for the mesh error: finer meshes at this thickness give about 8.88
assert abs(network_D / thin_wall_D - 1) < 0.03
assert hart_network_D > 1.2 * network_D
normals = rng.normal(size=(400000, 3))
normals /= np.linalg.norm(normals, axis=1)[:, None]
orientation_mean = np.mean(1 - normals[:, 0]**2)
assert abs(orientation_mean - 2 / 3) < 0.003

# Worked example: rough typical values for particle-pinned copper
T, hours, sigma, median, delta = 1000.0, 10.0, 0.4, 500.0, 0.5
D0_l, Q_l, D0_gb, Q_gb = 0.3, 2.1, 0.01, 0.75
particle_r, particle_f = 4.0, 0.025
kT = constants.k * T / constants.e
seconds = hours * constants.hour
D_l = D0_l * np.exp(-Q_l / kT)
D_gb = D0_gb * np.exp(-Q_gb / kT)
d10 = median * np.exp(sigma**2 / 2)
d32 = median * np.exp(5 * sigma**2 / 2)
S_true, S_wrong = shape_K / d32, shape_K / d10
D_true = D_l + (2 / 3) * S_true * delta * D_gb
D_wrong = D_l + (2 / 3) * S_wrong * delta * D_gb
cm_to_um = 1e4
lattice_length = np.sqrt(D_l * seconds) * cm_to_um
depth_true = np.sqrt(D_true * seconds) * cm_to_um
depth_wrong = np.sqrt(D_wrong * seconds) * cm_to_um

# Explicit grain population gives the example's area without moments
grains = median * np.exp(sigma * rng.normal(size=1000000))
grain_scale = grains / np.cbrt(6 * hull.volume / np.pi)
S_sample = (0.5 * np.sum(hull.area * grain_scale**2)
            / np.sum(hull.volume * grain_scale**3))
assert abs(S_sample / S_true - 1) < 0.01
sample_factor = shape_K / np.mean(grains) / S_sample
assert abs(sample_factor / np.exp(2 * sigma**2) - 1) < 0.01

# Volume-weighted distribution and the regime check
volume_median = median * np.exp(3 * sigma**2)
d99 = volume_median * np.exp(sigma * norm.ppf(0.99))
for size, share in ((volume_median, 0.5), (d99, 0.99)):
    found = moment(3, sigma, high=size / median) / moment(3, sigma)
    assert abs(found - share) < 1e-7
assert lattice_length * 1000 > 2 * d99

# Zener drag: strongest pull per particle and particles cut per area
angle = np.linspace(0, np.pi / 2, 20001)
pull = np.max(2 * np.pi * particle_r * np.sin(angle) * np.cos(angle))
box = 1000.0
number_density = particle_f / (4 / 3 * np.pi * particle_r**3)
centres = rng.uniform(0, box, size=2000000)
cut_share = np.mean(np.abs(centres - box / 2) < particle_r)
drag = pull * number_density * box * cut_share
drag_formula = 3 * particle_f / (2 * particle_r)
assert abs(drag / drag_formula - 1) < 0.05
# Driving pressure 2 gamma/R of an isolated sphere: a crude estimate, since
# the neighbours' curvature lowers the threshold (mean field: about 239 nm,
# with an area factor near 1.35 once the grains below it are removed)
zener_d = 2 * (2 / drag_formula)
assert zener_d < d10

# Sizes of neglected effects
upper_cut = 3 * d10
factor_upper = area_factor(sigma, high=upper_cut / median)
factor_lower = area_factor(sigma, low=zener_d / median)
small_volume = moment(3, sigma, high=zener_d / median) / moment(3, sigma)
samples = median * np.exp(sigma * rng.normal(size=(2000, 500)))
sample_d32 = np.sum(samples**3, axis=1) / np.sum(samples**2, axis=1)
scatter = np.std(sample_d32) / np.mean(sample_d32)
boundary_fraction = S_true * delta
D_hart = (1 - boundary_fraction) * D_l + boundary_fraction * D_gb
energy_error = 0.05
energy_factor = np.exp(energy_error / kT)

print("AREA FACTOR d32/d10 BY QUADRATURE")
for s, factor in zip(sigmas, factors):
    print(f"sigma = {s:.1f}: factor = {factor:.4f} (dimensionless)")
print("CUBE PACKING, EDGES 2 AND 1 (length unit = small edge)")
print(f"counted boundary area per volume = {packing_area:.4f} 1/edge")
print(f"volume-to-surface edge = {packing_d32:.4f} edge")
print(f"area from that edge = {packing_from_d32:.4f} 1/edge")
print(f"area from number-average edge = {packing_from_mean:.4f} 1/edge")
print("CUBIC WALL NETWORK (interior diffusivity = 1)")
print(f"cells per edge = {cells}, wall diffusivity = {wall_D:.0f}")
print(f"finite-volume D_eff = {network_D:.3f}")
print(f"thin-wall formula = {thin_wall_D:.3f}")
print(f"all-parallel Hart mixture = {hart_network_D:.3f}")
print(f"mean of 1-n_x^2, random normals = {orientation_mean:.4f}")
print("EXAMPLE INPUTS (rough typical values)")
print(f"temperature = {T:.0f} K, time = {hours:.0f} h, kT = {kT:.5f} eV")
print(f"median diameter = {median:.0f} nm, sigma = {sigma:.1f}")
print(f"boundary width = {delta:.1f} nm")
print(f"lattice: D0 = {D0_l:.2f} cm2/s, Q = {Q_l:.2f} eV")
print(f"boundary: D0 = {D0_gb:.3f} cm2/s, Q = {Q_gb:.2f} eV")
print(f"particle radius = {particle_r:.0f} nm, fraction = {particle_f:.3f}")
print("EXAMPLE RESULTS")
print(f"shape factor K, truncated octahedron = {shape_K:.4f}")
print(f"number-average diameter = {d10:.1f} nm")
print(f"volume-to-surface diameter = {d32:.1f} nm")
print(f"correct area per volume = {S_true*1000:.3f} 1/um")
print(f"area with number average = {S_wrong*1000:.3f} 1/um")
print(f"area ratio = {S_wrong/S_true:.4f}")
print(f"area ratio, one million sampled grains = {sample_factor:.4f}")
print(f"D_l = {D_l:.3e} cm2/s, D_gb = {D_gb:.3e} cm2/s")
print(f"D_eff with volume-to-surface diameter = {D_true:.3e} cm2/s")
print(f"D_eff with number average = {D_wrong:.3e} cm2/s")
print(f"D_eff ratio = {D_wrong/D_true:.4f}")
print(f"penetration length, volume-to-surface = {depth_true:.1f} um")
print(f"penetration length, number average = {depth_wrong:.1f} um")
print(f"factor on extracted delta*D_gb = {S_true/S_wrong:.4f}")
print(f"lattice diffusion length = {lattice_length:.2f} um")
print(f"volume-weighted median diameter = {volume_median:.1f} nm")
print(f"99th volume percentile of diameter = {d99:.0f} nm")
print("NEGLECTED EFFECTS")
print(f"area factor, grains above {upper_cut:.0f} nm cut = {factor_upper:.4f}")
print(f"Zener pinning diameter, isolated sphere = {zener_d:.0f} nm")
print(f"volume share below pinning diameter = {100*small_volume:.1f} %")
print(f"area factor without those grains = {factor_lower:.4f}")
print(f"scatter of d32 from 500 grains = {100*scatter:.1f} %")
print(f"Hart D_eff / isotropic D_eff = {D_hart/D_true:.3f}")
print(f"D_gb factor for {energy_error:.2f} eV error = {energy_factor:.3f}")
print(f"boundary volume fraction = {100*boundary_fraction:.3f} %")
print("success")
```

Running it gives:

```
AREA FACTOR d32/d10 BY QUADRATURE
sigma = 0.2: factor = 1.0833 (dimensionless)
sigma = 0.3: factor = 1.1972 (dimensionless)
sigma = 0.4: factor = 1.3771 (dimensionless)
sigma = 0.5: factor = 1.6487 (dimensionless)
sigma = 0.6: factor = 2.0544 (dimensionless)
CUBE PACKING, EDGES 2 AND 1 (length unit = small edge)
counted boundary area per volume = 2.2500 1/edge
volume-to-surface edge = 1.3333 edge
area from that edge = 2.2500 1/edge
area from number-average edge = 2.7000 1/edge
CUBIC WALL NETWORK (interior diffusivity = 1)
cells per edge = 24, wall diffusivity = 96
finite-volume D_eff = 8.796
thin-wall formula = 9.000
all-parallel Hart mixture = 12.387
mean of 1-n_x^2, random normals = 0.6669
EXAMPLE INPUTS (rough typical values)
temperature = 1000 K, time = 10 h, kT = 0.08617 eV
median diameter = 500 nm, sigma = 0.4
boundary width = 0.5 nm
lattice: D0 = 0.30 cm2/s, Q = 2.10 eV
boundary: D0 = 0.010 cm2/s, Q = 0.75 eV
particle radius = 4 nm, fraction = 0.025
EXAMPLE RESULTS
shape factor K, truncated octahedron = 3.2970
number-average diameter = 541.6 nm
volume-to-surface diameter = 745.9 nm
correct area per volume = 4.420 1/um
area with number average = 6.087 1/um
area ratio = 1.3771
area ratio, one million sampled grains = 1.3778
D_l = 7.827e-12 cm2/s, D_gb = 1.660e-06 cm2/s
D_eff with volume-to-surface diameter = 2.454e-09 cm2/s
D_eff with number average = 3.376e-09 cm2/s
D_eff ratio = 1.3759
penetration length, volume-to-surface = 94.0 um
penetration length, number average = 110.3 um
factor on extracted delta*D_gb = 0.7261
lattice diffusion length = 5.31 um
volume-weighted median diameter = 808.0 nm
99th volume percentile of diameter = 2049 nm
NEGLECTED EFFECTS
area factor, grains above 1625 nm cut = 1.3481
Zener pinning diameter, isolated sphere = 427 nm
volume share below pinning diameter = 5.5 %
area factor without those grains = 1.2228
scatter of d32 from 500 grains = 4.1 %
Hart D_eff / isotropic D_eff = 1.498
D_gb factor for 0.05 eV error = 1.786
boundary volume fraction = 0.221 %
success
```
